**XMCD orbital and spin sum rules at the L2,3 edges in a one-electron model**

For 2p→d dipole absorption with one radial integral and pure core j, (ΔI₃/₂+ΔI₁/₂)/I = −⟨L⟩/(2n_h) and (ΔI₃/₂−2ΔI₁/₂)/I = −(2⟨S⟩+7⟨T⟩)/(3n_h), where ΔI_j is the difference of edge intensities for photon angular momentum ±1 along the axis, I the sum over both edges and three polarizations, n_h the number of d holes and t = s − 3r̂(r̂·s). The program builds dipole and t matrices by quadrature on the sphere and asserts the operator identities behind the rules for several axes, the p→s and s–d terms, the isotropic branching rule, and the rules themselves for random determinants and for a model d⁷ ion. It also asserts the formulas for unequal L2/L3 radial weight ε and for first-order core mixing by a field b, the error of replacing I₀, and that for this ion T_x+T_y+T_z vanishes at ξ=0 and is second order in the valence spin–orbit constant ξ. This needs a gap between filled and empty levels that is large against ξ; for a partly filled degenerate shell the sum can stay finite as ξ→0. For the model ion the effective spin moment is 4.933 μ_B along z and 2.062 μ_B along x, against spin moments near 3 μ_B, with orbital moments 0.00075 and 0.377 μ_B. Dirac–Coulomb 2p large components (Z=22) with a Slater 3d orbital give the estimate ε = −0.039, which raises the apparent orbital moment along z to 0.044 μ_B.

## Check in Python

```python
# XMCD sum rules, L2,3 edges (2p -> d), one-electron model, Hartree atomic units.
# I[q,j]: line strength (units R^2) for photon angular momentum q along the axis, core j.
# dI_j = I[+,j]-I[-,j], Itot = sum over q, j; nh = number of d holes; t = s - 3 rhat(rhat.s).
# Under test (electron expectation values along the axis):
#   (dI_3/2 + dI_1/2)/Itot   = -<L>/(2 nh)
#   (dI_3/2 - 2 dI_1/2)/Itot = -(2<S> + 7<T>)/(3 nh)
# Dipole and t matrices: quadrature on the sphere. Core and valence states: diagonalization.
import numpy as np
from math import factorial, pi, sqrt
from scipy.special import lpmv
from scipy.integrate import quad
from scipy.constants import alpha, physical_constants
eV = physical_constants['Hartree energy in eV'][0]
xg, wg = np.polynomial.legendre.leggauss(12)
ct, ph = np.meshgrid(xg, 2*pi*np.arange(16)/16, indexing='ij')
wt = wg[:, None]*np.full((1, 16), 2*pi/16)
st = np.sqrt(1 - ct**2)
rhat = [st*np.cos(ph), st*np.sin(ph), ct]
def Y(l, m):
    k = abs(m)
    y = sqrt((2*l+1)/(4*pi)*factorial(l-k)/factorial(l+k))*lpmv(k, l, ct)*np.exp(1j*k*ph)
    return y if m >= 0 else (-1)**k*np.conj(y)
def mat(l1, f, l2):
    return np.array([[np.sum(wt*np.conj(Y(l1, a))*f*Y(l2, b)) for b in range(-l2, l2+1)]
                     for a in range(-l1, l1+1)])
def lops(l):
    m = np.arange(-l, l+1)
    up = np.diag(np.sqrt(l*(l+1) - m[:-1]*(m[:-1]+1.0)), -1).astype(complex)
    return [(up+up.T)/2, (up-up.T)/2j, np.diag(m).astype(complex)]
s = [np.array([[0, 1], [1, 0]])/2+0j, np.array([[0, -1j], [1j, 0]])/2, np.diag([.5, -.5])+0j]
I2 = np.eye(2)
dag = lambda A: A.conj().T
close = lambda A, B, tol=1e-12: np.abs(np.asarray(A) - B).max() < tol
dot = lambda e, ops: sum(e[a]*ops[a] for a in range(3))
Lp, Ld = lops(1), lops(2)
L = [np.kron(x, I2) for x in Ld]
S = [np.kron(np.eye(5), x) for x in s]
LS = sum(L[a] @ S[a] for a in range(3))
lsp = sum(np.kron(Lp[a], s[a]) for a in range(3))
def tvec(l1, l2):
    return [sum(np.kron(mat(l1, (a == b) - 3*rhat[a]*rhat[b], l2), s[b]) for b in range(3))
            for a in range(3)]
T = tvec(2, 2)
Ndp = [mat(2, r, 1) for r in rhat]
Nsp = [mat(0, r, 1) for r in rhat]
ex, ey, ez = np.eye(3)
frames = {'x': (ey, ez, ex), 'y': (ez, ex, ey), 'z': (ex, ey, ez)}
def dip(N, fr):
    n1, n2, n3 = (np.kron(dot(e, N), I2) for e in fr)
    return {1: -(n1+1j*n2)/sqrt(2), -1: (n1-1j*n2)/sqrt(2), 0: n3}
def dich(C, X, C2=None):
    C2 = C if C2 is None else C2
    return C[1] @ X @ dag(C2[1]) - C[-1] @ X @ dag(C2[-1])

# ladder matrices agree with the quadrature basis: [l_x, y] = i z, [l_z, x] = i y
assert close(Ld[0] @ Ndp[1] - Ndp[1] @ Lp[0], 1j*Ndp[2])
assert close(Ld[2] @ Ndp[0] - Ndp[0] @ Lp[2], 1j*Ndp[1])
_, vc = np.linalg.eigh(lsp)
P12, P32 = vc[:, :2] @ dag(vc[:, :2]), vc[:, 2:] @ dag(vc[:, 2:])
E6, E10 = np.eye(6), np.eye(10)
assert close(P32, 2*(E6+lsp)/3) and close(P12, (E6-2*lsp)/3)
Cz = dip(Ndp, frames['z'])
mm = np.repeat(np.arange(-2, 3), 2)
for q, a in {1: (mm+1)*(mm+2)/30, -1: (mm-1)*(mm-2)/30, 0: (4-mm**2)/15}.items():
    assert close(Cz[q] @ dag(Cz[q]), np.diag(a)) and Cz[q].real.min() > -1e-12
Bz = dich(Cz, P32 - 2*P12)
assert close(np.diag(Bz), 2*(mm**2-1)*np.tile([1, -1], 5)/15)
for m in range(-2, 2):
    assert close(Bz[2*(m+3)+1, 2*(m+2)], (2*m+1)*sqrt((2-m)*(3+m))/15)
for a in range(3):
    for b in range(3):
        Q = mat(2, rhat[a]*rhat[b] - (a == b)/3, 2)
        assert close(Q, -2/21*((Ld[a] @ Ld[b]+Ld[b] @ Ld[a])/2 - 2*(a == b)*np.eye(5)))
    assert close(7*T[a], L[a] @ LS + LS @ L[a] - 4*S[a])
    assert all(abs(np.trace(X)) < 1e-12 for X in (L[a], S[a], T[a], LS))
rng = np.random.default_rng(1)
U, _ = np.linalg.qr(rng.normal(size=(3, 3)))
frames['r'] = (U[0], U[1], np.cross(U[0], U[1]))
for fr in frames.values():
    C, Cs, n = dip(Ndp, fr), dip(Nsp, fr), fr[2]
    assert close(dich(C, E6), dot(n, L)/5)
    assert close(dich(C, P32-2*P12), 2*(2*dot(n, S)+7*dot(n, T))/15)
    assert close(sum(C[q] @ dag(C[q]) for q in C), 0.4*E10)
    assert close(sum(C[q] @ (P32-2*P12) @ dag(C[q]) for q in C), 0.4*LS)
    # s channel and s-d interference
    assert close(dich(Cs, E6), 0) and close(dich(C, E6, Cs), 0)
    assert close(sum(Cs[q] @ dag(Cs[q]) for q in C), I2)
    assert close(sum(C[q] @ dag(Cs[q]) for q in C), 0)
    assert close(dich(Cs, P32-2*P12), -4*dot(n, s)/3)
    assert close(dich(C, P32-2*P12, Cs), -2*dot(n, tvec(2, 0))/3)

# Dirac-Coulomb n=2 core: G,F = r^gam exp(-lam r)(linear polynomial), from the radial equations.
# Unknowns (g0, g1, c*f0, c*f1), F-equation rows times c: the matrix stays finite as c grows.
Z, zeta = 22.0, 2.0
Nd = sqrt((2*zeta)**7/factorial(6))
def core(kappa, c):
    a = Z/c
    g = sqrt(kappa**2 - a*a)
    W = 1/sqrt(1 + (a/(2-abs(kappa)+g))**2)
    lam = Z*W/(2-abs(kappa)+g)
    bind = lam**2/(1+W)          # binding energy c^2 (1-W)
    M = np.array([[g+kappa, 0, -a/c, 0], [Z, 0, g-kappa, 0],
                  [-lam, g+1+kappa, -(1+W), -a/c], [-bind, Z, -lam, g+1-kappa],
                  [0, lam, 0, 1+W], [0, bind, 0, lam]])
    _, sv, vt = np.linalg.svd(M)
    assert sv[-1] < 1e-11*sv[0] and sv[-2] > 1e-6*sv[0]
    g0, g1, cf0, cf1 = vt[-1]
    G = lambda r: r**g*np.exp(-lam*r)*(g0+g1*r)
    F = lambda r: r**g*np.exp(-lam*r)*(cf0+cf1*r)/c
    I = lambda f: quad(f, 0, 4, points=[.1, .3, 1], epsabs=0, epsrel=1e-11)[0]
    norm = sqrt(I(lambda r: G(r)**2+F(r)**2))
    return -bind, abs(I(lambda r: G(r)*Nd*r**4*np.exp(-zeta*r)))/norm
(E1, R1), (E3, R3) = core(1, 1/alpha), core(-2, 1/alpha)
dE, eps = E3-E1, (R1/R3)**2-1
assert abs(dE/(Z**4*alpha**2/32)-1) < 0.03          # next order is (Z alpha)^2
(_, r1), (_, r3) = core(1, 30/alpha), core(-2, 30/alpha)
Rnr = Z**2.5/(2*sqrt(6))*Nd*factorial(6)/(Z/2+zeta)**7
assert abs(r1/Rnr-1) < 2e-4 and abs(r3/Rnr-1) < 2e-4
assert abs(eps/((r1/r3)**2-1)/900-1) < 0.05         # eps scales as alpha^2

# model d7 ion
Dex, xi0, nel, b0, wL3 = 0.08, 0.002, 7, 0.01, 26.0
e_xz, e_xy, e_z2, e_x2 = 0.0, 0.01, 0.04, 0.05
V = np.diag([(e_xy+e_x2)/2, e_xz, e_z2, e_xz, (e_xy+e_x2)/2]).astype(complex)
V[0, 4] = V[4, 0] = (e_x2-e_xy)/2
def ion(ax, xi):
    n = frames[ax][2]
    e, v = np.linalg.eigh(np.kron(V, I2) + Dex*dot(n, S) + xi*LS)
    assert e[nel]-e[nel-1] > 1e-3
    o = v[:, :nel]
    ev = lambda X: np.trace(dag(o) @ X @ o).real
    return v[:, nel:], ev(dot(n, L)), ev(dot(n, S)), ev(dot(n, T)), ev(LS), e
def lines(ax, holes, b=0.0, w12=1.0):
    _, c = np.linalg.eigh(2*dE/3*lsp + b*np.kron(np.eye(3), dot(frames[ax][2], s)))
    C = dip(Ndp, frames[ax])
    I = {}
    for q in C:
        st2 = np.abs(dag(holes) @ C[q] @ c)**2
        I[q, 1], I[q, 3] = w12*st2[:, :2].sum(), st2[:, 2:].sum()
    d3, d1, tot = I[1, 3]-I[-1, 3], I[1, 1]-I[-1, 1], sum(I.values())
    return I, d3, d1, tot, (d3+d1)/tot, (d3-2*d1)/tot
for nh in (1, 4, 8):   # random determinants, random axis
    W_, _ = np.linalg.qr(rng.normal(size=(10, 10))+1j*rng.normal(size=(10, 10)))
    o, n = W_[:, nh:], frames['r'][2]
    ev = lambda X: np.trace(dag(o) @ dot(n, X) @ o).real
    r = lines('r', W_[:, :nh])
    assert close(r[4], -ev(L)/(2*nh)) and close(r[5], -(2*ev(S)+7*ev(T))/(3*nh))
nh = 10-nel
print(f"inputs: Delta={Dex} Ha, xi={xi0} Ha ({xi0*eV*1e3:.1f} meV), n={nel}, nh={nh}")
print(f"levels xz,yz={e_xz} xy={e_xy} z2={e_z2} x2-y2={e_x2} Ha")
meff, mspin = {}, {}
for ax in 'zxy':
    h, l, sp, t, ls, e = ion(ax, xi0)
    I, d3, d1, tot, ro, rs = lines(ax, h)
    assert close(2*nh*ro, -l) and close(3*nh*rs, -(2*sp+7*t))
    i3, i1 = (sum(I[q, j] for q in (1, 0, -1)) for j in (3, 1))
    assert close((i3-2*i1)/tot, -ls/nh)
    meff[ax], mspin[ax] = 3*nh*rs, -2*sp
    if ax == 'y':
        continue
    print(f"--- axis {ax}; hole levels (Ha): " + " ".join(f"{x:.5f}" for x in e[nel:]))
    for j, nm in ((3, 'L3'), (1, 'L2')):
        print(f"{nm}: I+={I[1,j]:.5f} I-={I[-1,j]:.5f} I0={I[0,j]:.5f} (R^2)")
    print(f"dI_L3={d3:.5f} dI_L2={d1:.5f} Itot={tot:.5f} (R^2), L3/Itot={i3/tot:.5f}")
    print(f"direct: L={l:.5f} S={sp:.5f} T={t:.5f} 7T={7*t:.5f} l.s={ls:.5f} (hbar=1)")
    print(f"ratios: orbital={ro:.5f} spin={rs:.5f}")
    print(f"m_orb={2*nh*ro:.5f} m_eff={3*nh*rs:.5f} m_spin={-2*sp:.5f} muB")
    n = frames[ax][2]
    pm = sum(I[q, j] for q in (1, -1) for j in (1, 3))
    l2h = np.trace(dag(h) @ dot(n, L) @ dot(n, L) @ h).real
    assert close(1.5*pm-tot, (l2h-2*nh)/10)
    print(f"hole <l_n^2>={l2h:.5f}; 1.5(I+ + I-)/Itot={1.5*pm/tot:.5f}")
    D, Sp, It, J = -l/5, -2*(2*sp+7*t)/15, 0.4*nh, -0.4*ls
    N = It+eps*(It-J)/3
    re = lines(ax, h, w12=1+eps)
    assert close(re[4], (D+eps*(D-Sp)/3)/N) and close(re[5], (Sp-2*eps*(D-Sp)/3)/N)
    print(f"with eps: apparent m_orb={2*nh*re[4]:.5f} m_eff={3*nh*re[5]:.5f} muB")
    sn = np.kron(np.eye(3), dot(n, s))
    dP = (P32 @ sn @ P12 + P12 @ sn @ P32)/dE
    slope = 3*np.trace(dag(h) @ dich(dip(Ndp, frames[ax]), dP) @ h).real/tot
    assert abs((lines(ax, h, b=1e-5)[5]-rs)/(1e-5*slope)-1) < 1e-2
    rb = lines(ax, h, b=b0)
    assert close(rb[4], ro) and abs(rb[5]-rs) > 1e-4
    print(f"core b={b0} Ha: m_eff={3*nh*rb[5]:.5f}, first order={3*nh*(rs+b0*slope):.5f} muB")
T0 = {a: ion(a, 0.0)[3] for a in 'xyz'}
assert abs(sum(T0.values())) < 1e-12 and close(T0['z'], -2/7) and close(T0['x'], 1/7)
sumT = lambda xi: sum(ion(a, xi)[3] for a in 'xyz')
ord_sum = sumT(1e-5)/sumT(5e-6)
ord_z = (ion('z', 1e-5)[3]-T0['z'])/(ion('z', 5e-6)[3]-T0['z'])
assert abs(ord_sum-4) < 0.1 and abs(ord_z-2) < 0.05
print("--- angular average")
print(f"xi=0: 7Tx={7*T0['x']:.5f} 7Ty={7*T0['y']:.5f} 7Tz={7*T0['z']:.5f}")
print(f"xi={xi0} Ha: 7(Tx+Ty+Tz)={7*sumT(xi0):.5f}")
print(f"mean m_eff={np.mean(list(meff.values())):.5f} mean m_spin={np.mean(list(mspin.values())):.5f} muB")
print(f"ratio on halving xi (1e-5 Ha): sum T {ord_sum:.3f}, change of Tz {ord_z:.3f}")
print(f"--- core: Z={Z}, zeta_3d={zeta} 1/bohr, Z*alpha={Z*alpha:.5f}")
print(f"2p splitting dE={dE:.5f} Ha ({dE*eV:.2f} eV)")
print(f"R_1/2={R1:.6f} R_3/2={R3:.6f} R_nonrel={Rnr:.6f} bohr")
print(f"eps=(R_1/2/R_3/2)^2-1={eps:.5f}")
print(f"omega_L3={wL3} Ha ({wL3*eV:.0f} eV): omega_L2/omega_L3-1={dE/wL3:.5f}")
print("success")
```

Output:

```
inputs: Delta=0.08 Ha, xi=0.002 Ha (54.4 meV), n=7, nh=3
levels xz,yz=0.0 xy=0.01 z2=0.04 x2-y2=0.05 Ha
--- axis z; hole levels (Ha): 0.04992 0.08005 0.09011
L3: I+=0.42446 I-=0.20513 I0=0.18221 (R^2)
L2: I+=0.04225 I-=0.26144 I0=0.08450 (R^2)
dI_L3=0.21934 dI_L2=-0.21919 Itot=1.20000 (R^2), L3/Itot=0.67651
direct: L=-0.00075 S=-1.49920 T=-0.27635 7T=-1.93442 l.s=-0.08855 (hbar=1)
ratios: orbital=0.00012 spin=0.54809
m_orb=0.00075 m_eff=4.93283 m_spin=2.99841 muB
hole <l_n^2>=7.99925; 1.5(I+ + I-)/Itot=1.16660
with eps: apparent m_orb=0.04419 m_eff=4.86577 muB
core b=0.01 Ha: m_eff=4.84714, first order=4.84817 muB
--- axis x; hole levels (Ha): 0.05020 0.08010 0.09006
L3: I+=0.32782 I-=0.18590 I0=0.33332 (R^2)
L2: I+=0.07657 I-=0.14311 I0=0.13328 (R^2)
dI_L3=0.14192 dI_L2=-0.06654 Itot=1.20000 (R^2), L3/Itot=0.70587
direct: L=-0.37690 S=-1.49714 T=0.13312 7T=0.93183 l.s=-0.35281 (hbar=1)
ratios: orbital=0.06282 spin=0.22916
m_orb=0.37690 m_eff=2.06245 m_spin=2.99428 muB
hole <l_n^2>=5.00095; 1.5(I+ + I-)/Itot=0.91675
with eps: apparent m_orb=0.39446 m_eff=2.04695 muB
core b=0.01 Ha: m_eff=2.04196, first order=2.04246 muB
--- angular average
xi=0: 7Tx=1.00000 7Ty=1.00000 7Tz=-2.00000
xi=0.002 Ha: 7(Tx+Ty+Tz)=-0.07075
mean m_eff=3.01924 mean m_spin=2.99566 muB
ratio on halving xi (1e-5 Ha): sum T 3.999, change of Tz 2.000
--- core: Z=22.0, zeta_3d=2.0 1/bohr, Z*alpha=0.16054
2p splitting dE=0.39622 Ha (10.78 eV)
R_1/2=0.024700 R_3/2=0.025198 R_nonrel=0.025364 bohr
eps=(R_1/2/R_3/2)^2-1=-0.03913
omega_L3=26.0 Ha (707 eV): omega_L2/omega_L3-1=0.01524
success
```
